**PKZB variable and fourth-order exchange: a test with orbitals**

For slowly varying densities, $\tilde q=\frac{9}{20}(\tau/\tau_{\rm unif}-1)-p/12$ equals $q$ up to fourth order in gradients, and the PKZB exchange factor then equals the fourth-order gradient expansion up to sixth order. Here $\tau$ is the positive kinetic energy density, $\tau_{\rm unif}$ its uniform-gas value, and $p$ and $q$ are the reduced squared gradient and Laplacian of the density. The program diagonalizes independent electrons in a cosine potential of wavenumber $Q$ and builds the density and kinetic energy densities from the orbitals. It asserts that $\tilde q-q$ scales as $Q^4$ and the difference in the exchange factor as $Q^6$; the output gives powers 4.008 and 6.003. It also asserts the semiclassical formulas, the integration by parts, the TPSS relation and the fourth-order scaling when the $p^2$ compensation is left out. For a weak potential, $\tilde q-q$ is asserted to agree within 1% with the linear-response value $\nabla^4n/(240k_F^4n)$, where $k_F=(3\pi^2n)^{1/3}$; this value is quoted, not derived, and the printed ratio is 1.0042. A hydrogenic 1s orbital shows $\tilde q$ staying finite near the nucleus while $q$ diverges. The coefficients of the exchange expansion are inputs and are not tested.

## Check in Python

```python
"""
Result under test (Hartree atomic units, spin-unpolarized electrons):
    qt = (9/20)(tau/tau_unif - 1) - p/12  equals  q + O(grad^4)
for slowly varying densities, so that the PKZB exchange enhancement factor,
which uses qt, equals the fourth-order gradient expansion up to O(grad^6).
Symbols: n density; tau = (1/2) sum |grad psi|^2 over both spins;
kF = (3 pi^2 n)^(1/3); tau_unif = (3/10) kF^2 n;
p = |grad n|^2/(4 kF^2 n^2); q = lap n/(4 kF^2 n);
tau_L = -(1/2) sum psi* lap psi.
Test system: independent electrons in v = lam cos(Q x), free along y and z,
filled up to the level MU. Orbitals are obtained by diagonalization.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq

MU = 0.5
LAM = 0.1
NX = 48
KAPPA = 0.804
D_COEF = 0.113
B_TPSS = 0.40
C2, CQQ, CPQ = 10 / 81, 146 / 2025, -73 / 405


def electron_gas(Q, lam):
    """n, tau and tau_L on NX points of one period, from the orbitals."""
    m_max = int(np.ceil(2.5 / Q)) + 4
    G = Q * np.arange(-m_max, m_max + 1)
    coupling = 0.5 * lam * (np.eye(G.size, k=1) + np.eye(G.size, k=-1))
    x = 2 * np.pi / Q * np.arange(NX) / NX

    def hamiltonian(k):
        return np.diag(0.5 * (k + G) ** 2) + coupling

    def bands(k):
        return np.linalg.eigvalsh(hamiltonian(k))

    crossing = np.where((bands(0.0) - MU) * (bands(Q / 2) - MU) < 0)[0]
    assert crossing.size == 1
    band = crossing[0]
    k_mu = brentq(lambda k: bands(k)[band] - MU, 0.0, Q / 2, xtol=1e-14)
    nodes, weights = np.polynomial.legendre.leggauss(24)
    n, tau, tau_L = np.zeros(NX), np.zeros(NX), np.zeros(NX)
    for a, b in ((0.0, k_mu), (k_mu, Q / 2)):
        for t, w in zip(nodes, weights):
            k = 0.5 * (a + b) + 0.5 * (b - a) * t
            # factor 2 for -k, and dk/(2 pi)
            wk = 2 * 0.5 * (b - a) * w / (2 * np.pi)
            e, c = np.linalg.eigh(hamiltonian(k))
            occupied = e < MU
            depth, c = MU - e[occupied], c[:, occupied]
            wave = np.exp(1j * np.outer(x, k + G))
            phi = wave @ c
            dphi = wave @ (1j * (k + G)[:, None] * c)
            kin_phi = wave @ (0.5 * (k + G)[:, None] ** 2 * c)
            dens = np.abs(phi) ** 2
            # both spins, integrated over the free motion along y and z
            number = depth / np.pi
            lateral = dens @ (depth ** 2 / (2 * np.pi))
            n += wk * (dens @ number)
            tau += wk * ((0.5 * np.abs(dphi) ** 2) @ number + lateral)
            tau_L += wk * ((phi.conj() * kin_phi).real @ number + lateral)
    return x, n, tau, tau_L


def derivative(f, Q, order):
    g = Q * np.fft.fftfreq(NX, 1.0 / NX)
    return np.fft.ifft((1j * g) ** order * np.fft.fft(f)).real


def tau_uniform(n):
    return 0.3 * (3 * np.pi ** 2) ** (2 / 3) * n ** (5 / 3)


def reduced(n, grad, lap):
    kF2 = (3 * np.pi ** 2 * n) ** (2 / 3)
    return grad ** 2 / (4 * kF2 * n ** 2), lap / (4 * kF2 * n)


def pkzb_variable(tau, n, p):
    return 9 / 20 * (tau / tau_uniform(n) - 1) - p / 12


def pkzb_minus_one(p, qt, compensated=True):
    extra = C2 ** 2 / KAPPA if compensated else 0.0
    arg = C2 * p + CQQ * qt ** 2 + CPQ * qt * p + (D_COEF + extra) * p ** 2
    return arg / (1 + arg / KAPPA)


def ge4_minus_one(p, q):
    return C2 * p + CQQ * q ** 2 + CPQ * p * q + D_COEF * p ** 2


# Bloch density of a 1D oscillator summed over its eigenstates, compared with
# the second-order gradient formula; halving gradients must give a factor 16.
def bloch_residual(omega, x, beta=1.0):
    y = np.sqrt(omega) * x
    older, old = 0.0, (omega / np.pi) ** 0.25 * np.exp(-y * y / 2)
    total = 0.0
    for level in range(500):
        total += np.exp(-beta * omega * (level + 0.5)) * old ** 2
        new = (np.sqrt(2 / (level + 1)) * y * old
               - np.sqrt(level / (level + 1)) * older)
        older, old = old, new
    v, dv, d2v = 0.5 * omega ** 2 * x ** 2, omega ** 2 * x, omega ** 2
    local = np.exp(-beta * v) / np.sqrt(2 * np.pi * beta)
    return total / local - (1 - beta ** 2 * d2v / 12
                            + beta ** 3 * dv ** 2 / 24)


bloch_1, bloch_2 = bloch_residual(0.2, 6.0), bloch_residual(0.1, 12.0)
assert 14 < bloch_1 / bloch_2 < 18

Q_LIST = [0.6, 0.3, 0.15, 0.075]
names = ["n_semi", "tauL_semi", "q", "qt-q", "tpss-q", "tauL+q/2",
         "F", "F_uncomp", "leak"]
err = {name: [] for name in names}
for Q in Q_LIST:
    x, n, tau, tau_L = electron_gas(Q, LAM)
    grad, lap = derivative(n, Q, 1), derivative(n, Q, 2)
    p, q = reduced(n, grad, lap)
    qt = pkzb_variable(tau, n, p)
    # kinetic energy densities must differ by a quarter of the Laplacian
    assert np.max(np.abs(tau - tau_L - lap / 4)) < 1e-11
    # semiclassical density and tau_L written with the potential
    v = LAM * np.cos(Q * x)
    dv2, d2v, m = (LAM * Q * np.sin(Q * x)) ** 2, -Q ** 2 * v, MU - v
    A = 1 / (np.sqrt(2) * np.pi ** 2)
    n_semi = A * (4 / 3 * m ** 1.5 - d2v / (12 * m ** 0.5)
                  - dv2 / (48 * m ** 1.5))
    tauL_semi = A * (0.8 * m ** 2.5 + d2v * m ** 0.5 / 12
                     - dv2 / (16 * m ** 0.5))
    alpha = (tau - grad ** 2 / (8 * n)) / tau_uniform(n)
    assert np.max(np.abs(9 / 20 * (alpha - 1) + 2 * p / 3 - qt)) < 1e-12
    q_tpss = (9 / 20 * (alpha - 1) / np.sqrt(1 + B_TPSS * alpha * (alpha - 1))
              + 2 * p / 3)
    weight = n ** (4 / 3)
    mean_q, mean_p = np.mean(weight * q), np.mean(weight * p)
    assert abs(mean_q / (mean_p / 3) - 1) < 1e-6
    ge4 = ge4_minus_one(p, q)
    meta = pkzb_minus_one(p, qt)
    values = [n_semi - n, tauL_semi - tau_L, q, qt - q, q_tpss - q,
              pkzb_variable(tau_L, n, p) + q / 2, meta - ge4,
              pkzb_minus_one(p, qt, False) - ge4,
              np.mean(weight * (qt - q)) / np.mean(weight)]
    for name, value in zip(names, values):
        err[name].append(np.max(np.abs(value)))
    if Q == 0.3:
        sample = (x, n, tau, tau_L, p, q, qt, ge4, meta)
        ibp = (mean_q, mean_p / 3)

power = {s: np.log2(err[s][-2] / err[s][-1]) for s in names}
expected = {"n_semi": 4, "tauL_semi": 4, "q": 2, "qt-q": 4, "tpss-q": 4,
            "tauL+q/2": 4, "F": 6, "F_uncomp": 4, "leak": 4}

# Weak modulation: leading error of the replacement of q by qt.
Q_WEAK, LAM_WEAK = 0.15, 1e-4
xw, nw, tw, _ = electron_gas(Q_WEAK, LAM_WEAK)
pw, qw = reduced(nw, derivative(nw, Q_WEAK, 1), derivative(nw, Q_WEAK, 2))
lead = derivative(nw, Q_WEAK, 4) / (240 * (3 * np.pi ** 2 * nw) ** (4 / 3) * nw)
diff_weak = (pkzb_variable(tw, nw, pw) - qw)[0]
weak_ratio = diff_weak / lead[0]

# Doubly occupied hydrogenic 1s orbital with nuclear charge 1.
r = sp.symbols("r", positive=True)
orbital = sp.exp(-r) / sp.sqrt(sp.pi)
n_sym = 2 * orbital ** 2
parts = [n_sym, sp.diff(n_sym, r),
         sp.diff(r ** 2 * sp.diff(n_sym, r), r) / r ** 2,
         sp.diff(orbital, r) ** 2]
nucleus = []
for radius in (0.1, 0.01, 0.001):
    n1, g1, l1, t1 = [float(f.subs(r, radius)) for f in parts]
    p1, q1 = reduced(n1, g1, l1)
    nucleus.append((radius, p1, q1, pkzb_variable(t1, n1, p1)))
qt_nucleus = 2 / 3 * (6 * np.pi) ** (-2 / 3) - 9 / 20

print(f"Fermi level {MU} hartree, amplitude {LAM} hartree")
print(f"kappa {KAPPA}, D {D_COEF}, TPSS b {B_TPSS} (dimensionless)")
print(f"Bloch residuals {bloch_1:.3e}, {bloch_2:.3e};"
      f" ratio {bloch_1 / bloch_2:.2f}")
print("Largest values over a period (dimensionless), Q in 1/bohr:")
print("  Q      |q|        |qt-q|     |F_PKZB-F_GE4|")
for i, Q in enumerate(Q_LIST):
    print(f"  {Q:<6} {err['q'][i]:.3e}  {err['qt-q'][i]:.3e}"
          f"  {err['F'][i]:.3e}")
print("Powers of Q from the last two Q (dimensionless):")
labels = {"n_semi": "semiclassical n error",
          "tauL_semi": "semiclassical tau_L error", "q": "q",
          "qt-q": "qt - q", "tpss-q": "TPSS variable - q",
          "tauL+q/2": "variable with tau_L, plus q/2",
          "F": "F_PKZB - F_GE4",
          "F_uncomp": "same, no p^2 compensation",
          "leak": "weighted mean of qt - q"}
for name in names:
    print(f"  {labels[name]}: {power[name]:.3f}")
print("Local values at Q = 0.3 1/bohr, x in periods:")
x, n, tau, tau_L, p, q, qt, ge4, meta = sample
for j in (0, NX // 4, NX // 2):
    print(f" x = {j / NX:.2f}: n = {n[j]:.6f} bohr^-3,"
          f" tau = {tau[j]:.7f} hartree/bohr^3")
    print(f"   tau/tau_unif = {tau[j] / tau_uniform(n[j]):.6f},"
          f" p = {p[j]:.6e}")
    print(f"   q = {q[j]:.6e}, qt = {qt[j]:.6e}")
    print(f"   F_GE4-1 = {ge4[j]:.6e}, F_PKZB-1 = {meta[j]:.6e}")
print(f"Mean n^(4/3) q = {ibp[0]:.6e}, mean n^(4/3) p/3 = {ibp[1]:.6e}"
      " bohr^-4")
ex_lda = -0.75 * (3 / np.pi) ** (1 / 3) * n ** (4 / 3)
print("Mean exchange energy density at Q = 0.3, hartree/bohr^3:")
print(f"  local part {np.mean(ex_lda):.8e}")
print(f"  GE4 correction {np.mean(ex_lda * ge4):.6e}")
print(f"  PKZB correction {np.mean(ex_lda * meta):.6e}")
print(f"Weak case: Q = {Q_WEAK} 1/bohr, amplitude {LAM_WEAK} hartree")
print(f"  qt-q = {diff_weak:.4e}, predicted {lead[0]:.4e},"
      f" ratio {weak_ratio:.4f}")
print("Hydrogenic 1s, two electrons, Z = 1 (r in bohr):")
for radius, p1, q1, qt1 in nucleus:
    print(f"  r = {radius}: p = {p1:.5f}, q = {q1:.3f}, qt = {qt1:.5f}")
print(f"  qt at the nucleus from 2p/3 - 9/20: {qt_nucleus:.5f}")

for name in names:
    assert abs(power[name] - expected[name]) < 0.2, (name, power[name])
assert abs(weak_ratio - 1) < 0.01
assert abs(nucleus[-1][3] - qt_nucleus) < 1e-3
assert nucleus[-1][2] < 9 * nucleus[-2][2] < 0
print("done: every assertion held")
```

Running it gives:

```
Fermi level 0.5 hartree, amplitude 0.1 hartree
kappa 0.804, D 0.113, TPSS b 0.4 (dimensionless)
Bloch residuals -4.688e-06, -2.945e-07; ratio 15.92
Largest values over a period (dimensionless), Q in 1/bohr:
  Q      |q|        |qt-q|     |F_PKZB-F_GE4|
  0.6    3.906e-02  5.211e-04  2.930e-06
  0.3    1.036e-02  3.071e-05  4.588e-08
  0.15   2.625e-03  1.868e-06  7.070e-10
  0.075  6.585e-04  1.161e-07  1.102e-11
Powers of Q from the last two Q (dimensionless):
  semiclassical n error: 4.015
  semiclassical tau_L error: 4.008
  q: 1.995
  qt - q: 4.008
  TPSS variable - q: 3.999
  variable with tau_L, plus q/2: 4.008
  F_PKZB - F_GE4: 6.003
  same, no p^2 compensation: 3.990
  weighted mean of qt - q: 4.000
Local values at Q = 0.3 1/bohr, x in periods:
 x = 0.00: n = 0.024252 bohr^-3, tau = 0.0059682 hartree/bohr^3
   tau/tau_unif = 1.022951, p = 5.629834e-32
   q = 1.035847e-02, qt = 1.032776e-02
   F_GE4-1 = 7.736046e-06, F_PKZB-1 = 7.690169e-06
 x = 0.25: n = 0.033770 bohr^-3, tau = 0.0101496 hartree/bohr^3
   tau/tau_unif = 1.001920, p = 1.995769e-03
   q = 6.904318e-04, qt = 6.974699e-04
   F_GE4-1 = 2.466273e-04, F_PKZB-1 = 2.466253e-04
 x = 0.50: n = 0.044327 bohr^-3, tau = 0.0157756 hartree/bohr^3
   tau/tau_unif = 0.989619, p = 2.459567e-31
   q = -4.675323e-03, qt = -4.671425e-03
   F_GE4-1 = 1.575981e-06, F_PKZB-1 = 1.573352e-06
Mean n^(4/3) q = 3.662640e-06, mean n^(4/3) p/3 = 3.662640e-06 bohr^-4
Mean exchange energy density at Q = 0.3, hartree/bohr^3:
  local part -8.22353839e-03
  GE4 correction -1.015762e-06
  PKZB correction -1.015707e-06
Weak case: Q = 0.15 1/bohr, amplitude 0.0001 hartree
  qt-q = -6.3447e-10, predicted -6.3181e-10, ratio 1.0042
Hydrogenic 1s, two electrons, Z = 1 (r in bohr):
  r = 0.1: p = 0.16133, q = -1.452, qt = -0.34245
  r = 0.01: p = 0.14308, q = -14.165, qt = -0.35461
  r = 0.001: p = 0.14138, q = -141.235, qt = -0.35575
  qt at the nucleus from 2p/3 - 9/20: -0.35587
done: every assertion held
```
